\section*{Effective Concentration of a Tethered Donor at a Metal Site}

\section{The decision and the geometry}

Before writing the equilibria of a precursor solution, one has to decide what happens at the vacant site beside a half-bound bidentate ligand. Either the ligand's own second donor closes the chelate ring, or a donor from the surrounding solution takes the site. If both donors bind with the same intrinsic constant, the choice depends on two concentrations: that of the outside donors, and the effective concentration that the tether gives its free donor at the site.

Let A be the bound donor and B the free one. ``At the metal'' means at the vacant coordination site, not at the nucleus. The metal lies at distance $a$ from both A and the site, and the bite angle between these directions is $\beta$. The cosine rule gives
\begin{equation}
d^2=2a^2(1-\cos\beta)=4a^2\sin^2(\beta/2),\qquad d=2a\sin(\beta/2),
\end{equation}
where $d$ is the distance from A to the site. For opposite sites, $\beta=180^\circ$ and $d=2a$, as it must be. For the example below, $a=0.210$ nm and $\beta=90^\circ$, so $d=0.297$ nm. Lengths are in nm and concentrations in mol/L.

\section{One link, then many}

Start with a single Gaussian link of mean-square length $b^2$. Its three Cartesian components are independent, with mean zero and variance $b^2/3$, so its probability density is
\begin{equation}
p(\mathbf u)=\left(\frac{3}{2\pi b^2}\right)^{3/2}
\exp\left(-\frac{3u^2}{2b^2}\right).
\end{equation}
For $N$ independent links the end-to-end vector is $\mathbf r=\sum_i\mathbf u_i$. The Fourier average of a sum of independent vectors is a product:
\begin{equation}
\langle e^{i\mathbf k\cdot\mathbf r}\rangle
=\left[e^{-k^2b^2/6}\right]^N=e^{-k^2s/6},\qquad s=Nb^2.
\end{equation}
This is the Fourier average of one link with $b^2$ replaced by $s$. Hence
\begin{equation}
P(r)=\left(\frac{3}{2\pi s}\right)^{3/2}
\exp\left(-\frac{3r^2}{2s}\right),\qquad \langle r^2\rangle=s.
\label{eq:P}
\end{equation}
Setting $N=1$ returns the starting case. As a test of many links, the 11 interior beads of a 12-link chain with $s=1.906$ nm$^2$ were integrated out through the determinant of their quadratic energy. The density at $r=d$ agreed with Eq.~(\ref{eq:P}).

A chemical tether has $n$ bonds of length $l$, which are not independent. The Gaussian model absorbs their correlations in a characteristic ratio $C$, taken as constant:
\begin{equation}
s=Cnl^2.
\end{equation}

\section{From density to concentration}

Let $w(\mathbf u)$ be the free energy of a donor displaced by $\mathbf u$ from the site centre, averaged over donor orientation, and let $v$ be the small capture volume. For outside donors at number density $\rho$, the ratio of occupied to vacant sites is
\begin{equation}
\rho\kappa,\qquad
\kappa=\int_v e^{-w(\mathbf u)/k_{\rm B}T}\,d^3u .
\end{equation}
In molar units $\rho=N_Ac$, so the binding constant is $K=N_A\kappa$ and the ratio is $Kc$.

For the tethered donor, the density $P$ replaces $\rho$. The open state is the part of the distribution outside $v$:
\begin{equation}
\frac{\text{closed}}{\text{open}}=
\frac{\int_v P(|\mathbf d+\mathbf u|)e^{-w(\mathbf u)/k_{\rm B}T}d^3u}
{1-\int_vP(|\mathbf d+\mathbf u|)d^3u}.
\end{equation}
If $P$ hardly changes across $v$ and $P(d)v\ll1$, the numerator becomes $P(d)\kappa$ and the denominator becomes one. The ratio is then $\kappa P(d)=Kc_{\rm eff}$, with
\begin{equation}
c_{\rm eff}=\frac{P(d)}{N_A}
=\frac1{N_A}\left(\frac{3}{2\pi Cnl^2}\right)^{3/2}
\exp\left(-\frac{3d^2}{2Cnl^2}\right).
\label{eq:ceff}
\end{equation}
This assumes that $w$ is the same for tethered and outside donors, that closure adds no ring strain, and that donor orientation is independent of position. If $P$ is in nm$^{-3}$, then $1$ nm$^{-3}$ corresponds to $1.6605$ mol/L.

The small-volume limit can be checked by expanding $P$ about the site. In a sphere of radius $q$, the linear term averages to zero and $\langle u_iu_j\rangle=\delta_{ij}q^2/5$. The second-order term is therefore $\frac12(q^2/5)\nabla^2P$. Differentiating Eq.~(\ref{eq:P}) gives
\begin{equation}
\nabla^2P=\left(\frac{9r^2}{s^2}-\frac9s\right)P,
\end{equation}
so the leading relative correction is
\begin{equation}
\frac{\langle P\rangle_v}{P(d)}-1\simeq
\frac{q^2}{10}\left(\frac{9d^2}{s^2}-\frac9s\right).
\end{equation}
For $q=0.08$ nm and the 12-bond tether below, quadrature gives $-0.29\%$, in agreement with this expression. Within the Gaussian model, the finite capture volume is unimportant here.

\section{Dependence on tether length}

Take the logarithm of Eq.~(\ref{eq:ceff}) at fixed $d$, $C$ and $l$:
\begin{equation}
\ln c_{\rm eff}=\text{constant}-\frac32\ln n-\frac{3d^2}{2Cl^2n}.
\end{equation}
Differentiation with respect to $\ln n$ gives
\begin{equation}
\frac{d\ln c_{\rm eff}}{d\ln n}
=-\frac32+\frac{3d^2}{2Cl^2n}
=-\frac32\left(1-\frac{d^2}{s}\right).
\end{equation}
There are two limits. For $s\gg d^2$, the donor explores a volume proportional to $s^{3/2}$ and the concentration falls as $n^{-3/2}$. For $s\ll d^2$, the exponential dominates because the chain must be stretched to reach the site.

The slope is positive below $s=d^2$ and negative above it, so this point is a maximum:
\begin{equation}
n_*=\frac{d^2}{Cl^2},\qquad
c_{\rm max}=\frac1{N_Ad^3}\left(\frac{3}{2\pi e}\right)^{3/2}.
\end{equation}

Whether a real tether can have this length is a separate question. Let $L$ be the length of the fully extended tether and define the Kuhn length by $b_K=s/L$. At the formal maximum,
\begin{equation}
L_*=\frac{d^2}{b_K}.
\end{equation}
A tether cannot reach the site unless $L\ge d$, so the maximum is reachable only if $d\ge b_K$. The Gaussian form also needs many Kuhn lengths in the tether, which means $L_*/b_K=(d/b_K)^2\gg1$. For a close pair of coordination sites, this condition has to be checked before the optimum is given any chemical meaning.

\section{A limit with finite links}

Gaussian links can stretch without bound. A freely jointed chain, with rigid links of length $b$ in independent directions, shows the first effect of removing that freedom. Its one-link Fourier average is $\sin(kb)/(kb)$, whose logarithm is
\begin{equation}
\ln\frac{\sin(kb)}{kb}
=-\frac{k^2b^2}{6}-\frac{k^4b^4}{180}+O(k^6b^6).
\end{equation}
After $N$ links the first correction multiplies the Gaussian transform by $1-Nk^4b^4/180$. In real space $k^4$ becomes $\nabla^4$. With $\alpha=3/(Nb^2)$,
\begin{equation}
\nabla^4P=\alpha^2(15-10\alpha r^2+\alpha^2r^4)P.
\end{equation}
Writing $x=r^2/(Nb^2)$, so that $\alpha r^2=3x$, gives
\begin{equation}
\frac{P_{\rm jointed}}P\simeq
1-\frac{3}{20N}(5-10x+3x^2).
\label{eq:jointed}
\end{equation}
For $N=40$ and $r=0.3b$, numerical Fourier inversion gives a ratio of $0.98145$, and Eq.~(\ref{eq:jointed}) gives $0.98133$.

The correction also moves the optimum. Put $D=d^2/b^2$. Near $N=D$, the logarithm of the Gaussian density has second derivative $3/(2N^2)-3D/N^3=-3/(2N^2)$. The derivative of the correction is
\begin{equation}
-\frac3{20}\left(-\frac5{N^2}+\frac{20D}{N^3}-\frac{9D^2}{N^4}\right)
\longrightarrow-\frac{9}{10N^2}.
\end{equation}
The total slope vanishes at a shift $\delta N=-0.6$. For $d=6b$ the Gaussian optimum is 36 links and the corrected one is $35.4$; inversion over whole numbers of links finds 35. Here the site is several link lengths away, and the optimum is real.

\section{Competition with outside donors}

Let $c_0$ be the concentration of free outside donors, held fixed, with the same $K$ as the tethered donor. The open, chelated and externally occupied states have weights $1$, $Kc_{\rm eff}$ and $Kc_0$. The ratio of chelation to outside binding is therefore $c_{\rm eff}/c_0$, whatever the common $K$.

The tether length at equality follows from $P(d)=\rho_0=N_Ac_0$. Raise both sides to the power $2/3$ and set $x=d^2/s$:
\begin{equation}
\frac{3}{2\pi s}e^{-d^2/s}=\rho_0^{2/3}
\quad\Longrightarrow\quad
xe^{-x}=y,\qquad y=\frac{2\pi}{3}d^2\rho_0^{2/3}.
\end{equation}
Thus $(-x)e^{-x}=-y$. The Lambert function $W$ is defined by $We^W=z$, so $x=-W(-y)$. Since $xe^{-x}$ has its maximum $1/e$ at $x=1$, two solutions exist for $0<y<1/e$. The long tether has $x<1$, which selects the principal branch $W_0$:
\begin{equation}
s_0=-\frac{d^2}{W_0(-y)},\qquad n_0=\frac{s_0}{Cl^2}.
\end{equation}
For small $y$, $x\simeq y+y^2$ and $s_0\simeq d^2/y-d^2$. Dilute outside donors therefore permit longer tethers, as expected.

\section{A 12-bond diamine}

Take a methylene-tethered diamine on an octahedral nickel(II) centre at 350 K. Rough typical inputs are $l=0.150$ nm, a bond angle of $112^\circ$ and a gauche energy of 2 kJ/mol. Adjacent gauche turns of opposite sign cost a further 8 kJ/mol. Torsions are centred at $0$ (trans) and $\pm120^\circ$, with a Gaussian spread of $10^\circ$.

These inputs fix $C$. If $\mathbf e_i$ is the direction of bond $i$, squaring the sum of bond vectors gives
\begin{equation}
s_n=nl^2+2l^2\sum_{i<j}\langle\mathbf e_i\cdot\mathbf e_j\rangle.
\end{equation}
Each average is a sum over torsional states, weighted by their Boltzmann factors, and is evaluated by multiplying matrices along the chain. The growth of $s_n/l^2$ per bond between 200 and 400 bonds gives $C=7.06$. The extended length per bond is $l\sin(112^\circ/2)$, which gives $b_K=1.28$ nm.

For $n=12$, a 14-membered chelate ring,
\begin{align}
s&=7.059\times12\times(0.150)^2=1.906\ \text{nm}^2,\\
P(d)&=0.1170\ \text{nm}^{-3},\\
c_{\rm eff}&=0.1170\times1.6605=0.194\ \text{mol/L}.
\end{align}
The local length exponent is $-1.43$, already close to $-3/2$. The formal optimum is $n_*=0.56$ bonds, although about three bonds are needed to span $d$. Since $d<b_K$, this maximum is unreachable. The Gaussian curve falls throughout the usable range, so it simply favours the shortest tether that reaches the site.

With round values $c_0=0.100$ mol/L and $K=100$ L/mol, the weights are $1$, $19.4$ and $10$. The Gaussian model then assigns 64\% of the sites to chelation, 33\% to outside donors and 3\% to the open state. For the crossover, $y=0.0284$, $s_0=3.02$ nm$^2$ and $n_0=19.0$ bonds.

\section{The same tether with its stiffness restored}

The 12-bond tether is only $s/b_K^2\simeq1.2$ Kuhn lengths long, so these Gaussian numbers need a more detailed comparison. Chains were sampled with the same torsional energies. The first tether bond was held at $112^\circ$ to the bond from A to the metal, with free rotation about both of these bonds. Donor density was averaged within $0.08$ nm of the ring of positions equivalent to the site.

Blocking was then added by rejecting chains with a carbon atom within $0.25$ nm of the metal, with B within $0.13$ nm of the metal, or with two atoms (donors included) five or more bonds apart within $0.30$ nm of each other; the pair A--B was exempt from the last rule. The remaining density was divided by the fraction of all chains that pass these rules, because blocking removes open shapes too. Finally, the angle metal--B--carbon was required to lie between $97^\circ$ and $127^\circ$. The result was divided by the fraction of random orientations in that window, so it can multiply the same orientation-averaged $K$.

\begin{center}
\begin{tabular}{rcccc}
$n$ & Gaussian & sampled & + blocking & + orientation\\
3 & 1.26 & 4.06 & 4.06 & 7.97\\
4 & 0.88 & 0.62 & 0.44 & 0.55\\
6 & 0.51 & 0.028 & 0.008 & 0.020\\
12 & 0.19 & 0.037 & 0.011 & 0.017\\
20 & 0.093 & 0.049 & 0.013 & 0.020
\end{tabular}
\end{center}
All entries are in mol/L. The relative counting error of the last column is about 1\% at $n=3$, 3\% at $n=4$ and 15--16\% for the longer tethers.

At $n=12$ the full sampled value is roughly ten times smaller than the Gaussian one. Using the actual mean-square span of 12 bonds, instead of a constant $C$, would raise the Gaussian value to $0.40$ mol/L; chain shape and starting direction then lower it to $0.037$ mol/L, a net reduction by a factor of 5.3. Blocking lowers it by a further 3.4, and orientation raises it by 1.6. The Gaussian decision is reversed. With $K$ and $c_0$ unchanged, the weights become $1$, about $1.7$ and $10$, so chelation takes about $1.7/12.7=13\%$ of the sites (10--17\% within two counting errors) and outside donors take about 79\%.

The dependence on length changes too. Before blocking, the sampled density is higher at 20 bonds than at 6, while the Gaussian density is lower. The few lengths in the table do not establish a smooth trend between them. In the last column the values at 6, 12 and 20 bonds cannot be distinguished within their counting errors. The 19-bond crossover is therefore a property of the Gaussian model, not a usable design length for this tether.

With the capture radius of $0.08$ nm used here, the five-membered ring, $n=3$, has the largest sampled value because its gauche shapes place B close to the site: with these bond lengths and angles, an ideal gauche turn puts the two donors $0.297$ nm apart, which matches $d$. The line from A to B then makes an angle of $57^\circ$ with the first tether bond, so rotation about that bond can bring it to $112^\circ-57^\circ=55^\circ$ from the direction of the metal. The site lies at $45^\circ$ from that direction, so B in an ideal gauche shape can come within about $0.05$ nm of it, but no closer. This lies inside the capture radius but away from its centre. The $n=3$ value is therefore an average over the capture region, not a density at the site, and it depends strongly on the chosen radius and on the fixed bond angles. The Gaussian model cannot reproduce the final value of $7.97$ mol/L by any choice of $C$, since its maximum at this $d$ is $4.67$ mol/L.

Even a 60-bond chain is not fully Gaussian: the sampled probability that the end lies within $0.5$ nm of the start is $0.76$ of the Gaussian probability with the same mean-square span. This comparison omits the metal and blocking, so it measures the remaining error of the chain statistics alone.

\section{Use for a real precursor}

The metal--donor distance and bite angle are roughly those of nickel(II) amines. The 12-bond tether is far longer than that of ethylenediamine, which has three bonds between its nitrogen atoms, and $K=100$ L/mol is a round value, not a nickel constant. Of the assumptions tested here, the one that fails most clearly is that of a flexible, isotropic and unobstructed tether: restoring stiffness, direction, blocking and orientation moves the result from $0.19$ to $0.017$ mol/L. By comparison, recomputing $C$ at 300 and 400 K, with all energies fixed, moves the Gaussian result only from $0.18$ to $0.21$ mol/L. The sampled model still omits the other ligands on the metal, hydrogen atoms, solvent structure, charges, bond-angle strain and any change of intrinsic $K$ when the first donor binds.

Equation~(\ref{eq:ceff}) is suited to tethers many Kuhn lengths long, with weak blocking both near the site and along the chain. For short chelates, the local density should be sampled with the actual bond geometry, and weighted by the donor's binding well when it varies across the capture volume, before it enters the equilibrium calculation. The full set of values is in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
Metal-donor distance: 0.210 nm; bite: 90 deg
Bond length: 0.150 nm; bond angle: 112 deg
Temperature: 350 K
Gauche energy: 2.0 kJ/mol
Opposite-gauche extra energy: 8.0 kJ/mol
Torsion spread: 10 deg
Donor-to-site distance d: 0.2970 nm
Characteristic ratio C: 7.059
Kuhn length: 1.277 nm
1 nm^-3 equals 1.6605 mol/L
Main tether: 12 bonds, 14-membered chelate ring
Mean-square span s: 1.9061 nm^2; root: 1.3806 nm
Site density: 0.11697 nm^-3
Effective concentration: 0.1942 mol/L
Local length exponent: -1.4306
Formal optimum: 0.555 bonds
Formal peak concentration: 4.667 mol/L
Fewest bonds able to span d (zigzag estimate): 3
External donor concentration: 0.100 mol/L
Crossover parameter y: 0.02838; span s: 3.0182 nm^2
Crossover tether length: 19.00 bonds
Intrinsic binding constant: 100 L/mol
Closed/open ratio: 19.423
Chelated/externally bound ratio: 1.942
Fractions open, chelated, external: 0.0329, 0.6384, 0.3287
Capture-volume correction: -0.288 % at radius 0.08 nm
At 300 K: C = 7.559, c_eff = 0.1761 mol/L
At 400 K: C = 6.659, c_eff = 0.2111 mol/L
Jointed chain, 40 links, r = 0.3 link: exact/Gaussian 0.98145, first-order 0.98133
Jointed chain, d = 6 links: best length 35 links, Gaussian 36
Torsional chain, 60 bonds: sampled/Gaussian probability 0.758 within 0.5 nm
Hard contacts: carbon-metal 0.25 nm, tether atoms 0.30 nm
Arriving-donor angle window: 97 to 127 deg
Concentrations in mol/L; last column is sampling error in %
bonds ring Gauss Gauss(actual s) sampled +blocking +orientation error
  3    5    1.2617    4.4191    4.0634    4.0634    7.9697     0.7
  4    6    0.8784    3.2252    0.6223    0.4424    0.5529     2.8
  6    8    0.5125    1.6225    0.0276    0.0076    0.0198    15.1
 12   14    0.1942    0.3959    0.0366    0.0108    0.0174    16.2
 20   22    0.0928    0.1438    0.0489    0.0133    0.0204    15.2
\end{verbatim}
